# Defect correction to the host constraint: limits and scaling in B2 NiAl

## Premises and the constraint

I take $N$ cells, each with one Ni site and one Al site, at fixed $T$ and $p$. My model keeps two noninteracting, randomly placed defects: Ni vacancies (fraction $v$ per cell) and Ni antisites on Al sites (fraction $a$). With $N_v=Nv$, $N_a=Na$ and Stirling's formula,

$$G=Ng_0+N_vg_v+N_ag_a-kT\,(S_v+S_a),$$
$$S_d=N\ln N-N_d\ln N_d-(N-N_d)\ln(N-N_d).$$

Here $g_0$ is the perfect-crystal free energy per cell, and $g_v$, $g_a$ are the changes per defect at fixed $N$. The electronic free energy of the neutral crystal sits in these three terms, so a separate carrier term would count it twice.

Adding a perfect cell adds one Ni and one Al, a vacancy removes one Ni, and an antisite swaps Al for Ni. Hence

$$\mu_{Ni}+\mu_{Al}=\frac{\partial G}{\partial N}=g_0+kT\ln[(1-v)(1-a)],$$
$$g_v+\mu_{Ni}=-kT\ln\frac{v}{1-v},\qquad g_a-\mu_{Ni}+\mu_{Al}=-kT\ln\frac{a}{1-a}.$$

The perfect-crystal constraint $\mu_{Ni}+\mu_{Al}=g_0$ therefore overshoots by

$$\Delta=-kT\ln[(1-v)(1-a)]=kT\left[v+a+\tfrac12(v^2+a^2)+\dots\right].$$

For small fractions this is $kT$ times the total defect fraction. For $v\to1$ it grows as $kT\ln[1/(1-v)]$.

What I hold fixed matters. At fixed $\mu_{Ni}$ the vacancy energy $g_v+\mu_{Ni}$ is untouched, while the antisite energy comes out too high by $\Delta$. The antisite odds $a/(1-a)$ are then too low by the factor $(1-v)(1-a)$. The relative error is thus set by the total defect fraction, even for a much rarer defect.

## Dimensionless groups

I eliminate the chemical potentials with $G_3=2g_v+g_a+g_0$, the free energy of two vacancies, one antisite and one added cell:

$$v^2a=K(1-v),\qquad K=e^{-G_3/kT}.$$

The perfect-crystal constraint gives instead $v^2a=K(1-v)^2(1-a)$.

Composition enters through $y=2x_{Al}-1$, with $x_{Al}$ the atomic fraction of Al. Since $x_{Al}=(1-a)/(2-v)$,

$$v=\frac{2(a+y)}{1+y}.$$

So $v$, $a$ and $\Delta/kT$ depend on two groups, $G_3/kT$ and $y$.

## Composition regimes, $K\to0$

**Al-rich, $y>0$ fixed.** The vacancies are pinned at $v\to2y/(1+y)$, and

$$a\simeq a_\infty\left[1-\frac{2a_\infty}{y(1-y)}\right],\qquad a_\infty=\frac{K(1-y^2)}{4y^2}.$$

The perfect-crystal constraint multiplies $a$ by $(1-y)/(1+y)$, which is $1-2y$ for small $y$ and tends to zero for $y\to1$.

**Ni-rich, $y=-z<0$ fixed.** The antisites are pinned at $a\to z$, and

$$v\simeq v_0\left[1-\frac{v_0(1+z)}{4z}\right],\qquad v_0=\sqrt{K/z}.$$

Here the constraint multiplies $v$ by $\sqrt{1-z}$. The square root arises because two vacancies enter the mass-action law.

**Near balance, $|y|\ll K^{1/3}$.** To leading order $v^2(v/2-y)=K$, so

$$v\simeq2^{1/3}K^{1/3}+\tfrac23y.$$

The leading forms on both sides meet the balanced value $2^{1/3}K^{1/3}$ at the same distance,

$$|y|_\times=(K/4)^{1/3}.$$

## Temperature regimes

I hold $G_3>0$ independent of $T$. At $y=0$, $v=2a$ and $4a^3=K(1-2a)$.

- **$kT\ll G_3$:** $a\simeq b(1-\tfrac23b)$ with $b=(K/4)^{1/3}$. The perfect-crystal constraint multiplies $a$ by $1-b$ to first order.
- **$kT\gg G_3$:** $a\simeq a_1-\dfrac{G_3}{kT}\,\dfrac{1-2a_1}{12a_1^2+2}$, where $4a_1^3+2a_1=1$ gives $a_1=$ 0.385.

The leading forms $b$ and $a_1$ cross at $kT/G_3=$ 0.679. At fixed small $|y|$, the composition crossover lies at $kT=G_3/\ln[1/(4|y|^3)]$.

## Numbers

I set $T=$ 1200 K and assume $G_3=$ 1.8 eV, so the values below belong to the model. They give $K=$ 2.76 × 10⁻⁸ and $|y|_\times=$ 0.00190. The last column is the perfect-crystal result divided by the corrected one, at fixed composition.

| $x_{Al}$ | $v$ | $a$ | $\Delta$ (meV) | ratio |
|---|---|---|---|---|
| 0.51 | 0.0392 | 1.72 × 10⁻⁵ | 4.14 | 0.9608 for $a$ |
| 1/2 | 0.00380 | 0.00190 | 0.591 | 0.9981 for $a$ |
| 0.49 | 0.00116 | 0.0206 | 2.27 | 0.9893 for $v$ |

Both off-balance rows lie outside the crossover. At $x_{Al}=$ 0.51 the crossover temperature is 2020 K.

## Carriers in a semiconducting host

For a model semiconductor I let $g_0$ exclude free carriers and keep the band edges fixed. With $n$ electrons per formula unit in a parabolic band, the derivative with respect to $N$ at fixed electron number adds $-kTN_cF_{3/2}(\eta)$. Here $n=N_cF_{1/2}(\eta)$, $N_c$ is the effective density of states per formula unit, $\eta$ is the Fermi level above the band edge in units of $kT$, and $F_j$ carries the prefactor $1/\Gamma(j+1)$. The limits are

$$\frac{F_{3/2}}{F_{1/2}}\simeq1+\frac{e^\eta}{2^{5/2}}\quad(\eta\ll-1),\qquad\frac{F_{3/2}}{F_{1/2}}\simeq\frac{2\eta}{5}\left(1+\frac{\pi^2}{2\eta^2}\right)\quad(\eta\gg1).$$

Their leading terms meet at $\eta=5/2$. Holes, $p$ per formula unit, follow in the same way. Charge neutrality does not involve $N$, so for dilute defects of fractions $c_d$ and nondegenerate carriers, with $x_i$ now the number of atoms $i$ per formula unit,

$$\sum_i x_i\mu_i=g_0-kT\left(\sum_d c_d+n+p\right).$$